# Does a valence-tuned RPA frequency grid serve an all-electron calculation?: test program

```python
"""
Result under test: an imaginary-frequency grid tuned to valence excitations
fails for core excitations in the direct-RPA correlation energy. Retuning the
window [a,b] costs points ~ ln(4b/a); keeping the valence window costs ~ x/b.

Symbols (Hartree atomic units):
  gap       orbital excitation energies D
  coupling  Coulomb integrals K = (ia|jb) between spin-orbital excitations
  omega     RPA excitation energies
  delta(x)  relative quadrature error of the integral of 2x/(x^2+w^2), w=0..inf
  window    interval [a,b] of excitation energies to which a grid is tuned
System: triplet sulfur atom, UHF orbitals, direct RPA.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import svdvals
from scipy.special import ellipj, ellipk, ellipkinc, ellipkm1
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
DELTA_TARGET = 1e-6
ENERGY_TARGET = 1e-4


def atom_excitations(basis):
    """UHF excitation energies, couplings and the shell each one starts from."""
    mol = gto.M(atom="S 0 0 0", basis={"S": basis}, spin=2, verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 200
    mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    nao = mol.nao_nr()
    shell_of_orbital = np.array([1, 2, 2, 2, 2, 3, 3, 3, 3])
    gaps, pairs, shells = [], [], []
    for spin, nocc in enumerate(mol.nelec):
        energy, coeff = mf.mo_energy[spin], mf.mo_coeff[spin]
        gaps.append((energy[None, nocc:] - energy[:nocc, None]).ravel())
        product = np.einsum("pi,qa->iapq", coeff[:, :nocc], coeff[:, nocc:])
        pairs.append(product.reshape(-1, nao * nao))
        shells.append(np.repeat(shell_of_orbital[:nocc], energy.size - nocc))
    pairs = np.vstack(pairs)
    eri = mol.intor("int2e").reshape(nao * nao, nao * nao)
    coupling = pairs @ eri @ pairs.T
    coupling = 0.5 * (coupling + coupling.T)
    return mf.e_tot, nao, np.concatenate(gaps), coupling, np.concatenate(shells)


def restrict(gap, coupling, mask):
    return gap[mask], coupling[np.ix_(mask, mask)]


def solve_rpa(gap, coupling):
    """Singular values keep small excitation energies accurate."""
    lower = np.linalg.cholesky(np.diag(gap) + 2 * coupling)
    omega = np.sort(svdvals(lower.T * np.sqrt(gap)))
    order = np.argsort(gap)
    return gap[order], omega, np.diag(coupling)[order]


def exact_energy(spectrum):
    gap, omega, diagonal = spectrum
    return 0.5 * np.sum(omega - gap - diagonal)


def periods(low, high):
    ratio2 = (low / high) ** 2
    return ellipkm1(ratio2), ellipk(ratio2)


def make_grid(low, high, npoints):
    """Midpoint rule in the conformal variable u of the window [low, high]."""
    real_period, _ = periods(low, high)
    u = (np.arange(npoints) + 0.5) * real_period / npoints
    reflected = u > 0.5 * real_period
    u_small = np.where(reflected, real_period - u, u)
    sn, cn, _, _ = ellipj(u_small, 1 - (low / high) ** 2)
    freq = low * sn / cn
    freq = np.where(reflected, low * high / freq, freq)
    slope = np.sqrt(low**2 + freq**2) * np.sqrt(high**2 + freq**2) / high
    return freq, slope * real_period / npoints


def delta(x, grid):
    freq, weight = grid
    x = np.asarray(x, dtype=float)[..., None]
    return (2 / np.pi) * np.sum(weight * x / (x**2 + freq**2), axis=-1) - 1


def second_order_error(x, grid):
    freq, weight = grid
    return x / np.pi * np.sum(weight * (2 * x / (x**2 + freq**2)) ** 2) - 1


def grid_energy(spectrum, grid):
    gap, omega, diagonal = spectrum
    freq, weight = grid
    denominator = gap**2 + freq[:, None] ** 2
    logs = np.log1p((omega - gap) * (omega + gap) / denominator)
    integrand = np.sum(logs - 2 * gap * diagonal / denominator, axis=1)
    return weight @ integrand / (2 * np.pi)


def dense_energy(gap, coupling, grid):
    """Definition: log-determinant of the dielectric matrix at each frequency."""
    total = 0.0
    for freq, weight in zip(*grid):
        root = np.sqrt(2 * gap / (gap**2 + freq**2))
        response = root[:, None] * coupling * root
        sign, logdet = np.linalg.slogdet(np.eye(gap.size) + response)
        assert sign > 0
        total += weight * (logdet - np.trace(response)) / (2 * np.pi)
    return total


def points_for_window(low, high, target):
    real_period, imag_period = periods(low, high)
    return math.ceil(real_period * math.acosh(2 / target)
                     / (2 * math.pi * imag_period))


def settled_points(counts, errors, target):
    """First count from which every scanned error stays below the target."""
    above = np.flatnonzero(np.abs(errors) > target)
    first = above[-1] + 1 if above.size else 0
    assert first < len(counts)
    return counts[first]


# Valence run and valence window.
_, nao_small, gap_s, coup_s, shell_s = atom_excitations("cc-pvdz")
val_gap, val_coup = restrict(gap_s, coup_s, shell_s == 3)
val_spec = solve_rpa(val_gap, val_coup)
val_low, val_high = val_spec[0][0], val_spec[1][-1]
val_exact = exact_energy(val_spec)
n_val = points_for_window(val_low, val_high, DELTA_TARGET)
val_grid = make_grid(val_low, val_high, n_val)

# The full nonsymmetric RPA eigenproblem gives the same excitation energies.
a_block = np.diag(val_gap) + val_coup
full = np.block([[a_block, val_coup], [-val_coup, -a_block]])
eigen = np.sort(np.linalg.eigvals(full).real)[val_gap.size:]
assert np.max(np.abs(eigen - val_spec[1])) < 1e-7
val_error = dense_energy(val_gap, val_coup, val_grid) - val_exact
assert abs(val_error) < 1e-5

# All-electron run with the same primitives, uncontracted.
contracted = gto.basis.load("cc-pvdz", "S")
primitives = sorted({(sh[0], row[0]) for sh in contracted for row in sh[1:]})
uncontracted = [[l, [exponent, 1.0]] for l, exponent in primitives]
e_uhf, nao_big, gap, coupling, shell = atom_excitations(uncontracted)
spectrum = solve_rpa(gap, coupling)
all_low, all_high = spectrum[0][0], spectrum[1][-1]
all_exact = exact_energy(spectrum)
n_all = points_for_window(all_low, all_high, DELTA_TARGET)
all_grid = make_grid(all_low, all_high, n_all)
assert np.all(spectrum[1] - spectrum[0] > -1e-8)
assert (all_high / all_low) / (val_high / val_low) > 100

# The grid map agrees with direct integration of du/dw.
for low, high, grid in ((val_low, val_high, val_grid),
                        (all_low, all_high, all_grid)):
    count = grid[0].size
    for j in (0, count // 2, count - 1):
        u_direct = quad(lambda t: 1 / math.sqrt(1 + (low * math.sinh(t) / high)**2),
                        0, math.asinh(grid[0][j] / low),
                        epsabs=1e-11, epsrel=1e-11, limit=200)[0]
        assert abs(u_direct - (j + 0.5) * periods(low, high)[0] / count) < 1e-7

# Dense energies from the definition, for the old and the retuned grid.
old_energy = dense_energy(gap, coupling, val_grid)
new_energy = dense_energy(gap, coupling, all_grid)
old_error, new_error = old_energy - all_exact, new_energy - all_exact
assert abs(old_energy - grid_energy(spectrum, val_grid)) < 1e-7
assert abs(new_energy - grid_energy(spectrum, all_grid)) < 1e-7
bound = DELTA_TARGET * (np.sum(spectrum[2]) + all_exact)
assert abs(new_error) < bound + 1e-7

# Exact error identity: integrate delta between D and omega.
nodes, node_weights = np.polynomial.legendre.leggauss(12)
d_sorted, o_sorted, k_diag = spectrum
width = o_sorted - d_sorted
x_nodes = d_sorted[:, None] + width[:, None] * (nodes + 1) / 2
inner = 0.5 * width * (delta(x_nodes, val_grid) @ node_weights)
identity_error = 0.5 * np.sum(inner - delta(d_sorted, val_grid) * k_diag)
assert abs(identity_error - old_error) < 1e-7

# Inside the window: direct search for the number of points at each range.
range_table = []
for ratio in (1e1, 1e2, 1e3, 1e4, 1e5):
    x_inside = np.geomspace(1.0, ratio, 1501)
    found = 1
    while np.max(np.abs(delta(x_inside, make_grid(1.0, ratio, found)))) > DELTA_TARGET:
        found += 1
    assert found == points_for_window(1.0, ratio, DELTA_TARGET)
    estimate = math.log(4 * ratio) * math.log(4 / DELTA_TARGET) / math.pi**2
    assert abs(found - estimate) < 1.2
    range_table.append((ratio, found, estimate))

# Outside the window: hyperbolic-tangent law for delta.
k_real, k_imag = periods(val_low, val_high)


def pole_height(x):
    return ellipkinc(math.asin(val_high / x), (val_low / val_high) ** 2)


for factor in (2, 10, 100, 1000):
    x = factor * val_high
    y = math.pi * n_val * pole_height(x) / k_real
    assert abs(delta(x, val_grid) - (math.tanh(y) - 1)) < 3e-6
for factor in (30, 100):
    y = math.pi * n_val / (factor * k_real)
    law = math.tanh(y) - 1 + y / math.cosh(y) ** 2
    assert abs(second_order_error(factor * val_high, val_grid) - law) < 5e-3

# Points for the lowest 1s excitation if the valence window is kept.
x_1s, x_L = gap[shell == 1].min(), gap[shell == 2].min()
n_1s = math.ceil(k_real / (2 * math.pi * pole_height(x_1s))
                 * math.log(2 / DELTA_TARGET - 1))
assert abs(delta(x_1s, make_grid(val_low, val_high, n_1s))) <= DELTA_TARGET
assert abs(delta(x_1s, make_grid(val_low, val_high, n_1s - 1))) > DELTA_TARGET

# Separate excitation spaces distinguish core electrons from steep virtuals.
shell_runs = {}
for name, number in (("valence only", 3), ("L shell only", 2), ("1s only", 1)):
    part = solve_rpa(*restrict(gap, coupling, shell == number))
    reference = exact_energy(part)
    shell_runs[name] = (reference, grid_energy(part, val_grid) - reference)
e_1s, err_1s = shell_runs["1s only"]
assert err_1s > 0.3 * abs(e_1s)
assert abs(shell_runs["valence only"][1]) < 0.1 * abs(err_1s)

# Points needed for the all-electron energy itself.
old_counts = sorted({round(n_val * 2 ** (k / 8)) for k in range(81)})
old_scan = np.array([grid_energy(spectrum, make_grid(val_low, val_high, n))
                     for n in old_counts]) - all_exact
new_counts = list(range(2, 61))
new_scan = np.array([grid_energy(spectrum, make_grid(all_low, all_high, n))
                     for n in new_counts]) - all_exact
need_old = settled_points(old_counts, old_scan, ENERGY_TARGET)
need_new = settled_points(new_counts, new_scan, ENERGY_TARGET)
assert need_old > 3 * need_new

print("Sulfur atom, triplet, UHF + direct RPA")
print(f"basis functions: cc-pVDZ {nao_small}, uncontracted {nao_big}")
print(f"UHF energy, uncontracted basis: {e_uhf:.6f} Ha")
print(f"valence window: a = {val_low:.4f} Ha, b = {val_high:.4f} Ha")
print(f"valence range b/a: {val_high / val_low:.3f}")
print(f"all-electron window: a = {all_low:.4f} Ha, b = {all_high:.1f} Ha")
print(f"all-electron range b/a: {all_high / all_low:.4e}")
print(f"elliptic periods, valence: K0 = {k_real:.5f}, K1 = {k_imag:.5f}")
print(f"target for max|delta|: {DELTA_TARGET:.0e}")
print(f"points for target: valence window {n_val}, full window {n_all}")
print(f"highest frequency of valence grid: {val_grid[0][-1]:.3f} Ha")
print(f"highest frequency of full grid: {all_grid[0][-1]:.3e} Ha")
print(f"frozen-core cc-pVDZ: exact E_c = {val_exact:.6f} Ha")
print(f"frozen-core cc-pVDZ: valence-grid error = {val_error:.2e} Ha")
print("Uncontracted basis, valence grid (separate excitation spaces):")
for name, (reference, error) in shell_runs.items():
    print(f"  {name}: exact E_c = {reference:.6f} Ha, error = {error:+.6f} Ha")
print(f"  all electrons: exact E_c = {all_exact:.6f} Ha")
print(f"  all electrons: error = {old_error:+.6f} Ha = {old_error * HARTREE_EV:+.4f} eV")
print(f"  error from exact identity: {identity_error:+.6f} Ha")
print(f"retuned grid, all electrons: error = {new_error:+.2e} Ha")
print(f"rigorous bound for retuned grid: {bound:.2e} Ha")
for name, x in (("L shell", x_L), ("1s", x_1s)):
    print(f"lowest {name} excitation: {x:.4f} Ha, delta = {delta(x, val_grid):+.5f}, "
          f"second-order error = {second_order_error(x, val_grid):+.5f}")
print(f"valence window kept, points for lowest 1s excitation: {n_1s}")
print("range b/a, points found, logarithmic estimate (delta target):")
for ratio, found, estimate in range_table:
    print(f"  {ratio:.0e}  {found}  {estimate:.2f}")
print("all-electron error with valence window kept:")
for k in range(0, 81, 8):
    n = round(n_val * 2 ** (k / 8))
    print(f"  N = {n}: {old_scan[old_counts.index(n)]:+.3e} Ha")
print("all-electron error with full window:")
for n in (6, 10, 14, 18, 22, 26):
    print(f"  N = {n}: {new_scan[new_counts.index(n)]:+.3e} Ha")
print(f"energy target: {ENERGY_TARGET:.0e} Ha")
print(f"points for it, valence window (scan in 9 percent steps): {need_old}")
print(f"points for it, full window: {need_new}")
print("all assertions hold")
```

Output:

```
Sulfur atom, triplet, UHF + direct RPA
basis functions: cc-pVDZ 18, uncontracted 41
UHF energy, uncontracted basis: -397.497141 Ha
valence window: a = 0.3918 Ha, b = 1.8435 Ha
valence range b/a: 4.706
all-electron window: a = 0.3914 Ha, b = 219514.7 Ha
all-electron range b/a: 5.6078e+05
elliptic periods, valence: K0 = 2.95745, K1 = 1.58900
target for max|delta|: 1e-06
points for target: valence window 5, full window 23
highest frequency of valence grid: 6.139 Ha
highest frequency of full grid: 6.790e+05 Ha
frozen-core cc-pVDZ: exact E_c = -0.109104 Ha
frozen-core cc-pVDZ: valence-grid error = 6.04e-08 Ha
Uncontracted basis, valence grid (separate excitation spaces):
  valence only: exact E_c = -0.115093 Ha, error = -0.000447 Ha
  L shell only: exact E_c = -0.123210 Ha, error = +0.013654 Ha
  1s only: exact E_c = -0.063282 Ha, error = +0.057542 Ha
  all electrons: exact E_c = -0.333451 Ha
  all electrons: error = +0.083527 Ha = +2.2729 eV
  error from exact identity: +0.083527 Ha
retuned grid, all electrons: error = -5.23e-08 Ha
rigorous bound for retuned grid: 4.25e-05 Ha
lowest L shell excitation: 6.6746 Ha, delta = -0.09720, second-order error = +0.18559
lowest 1s excitation: 92.0100 Ha, delta = -0.89398, second-order error = -0.78873
valence window kept, points for lowest 1s excitation: 341
range b/a, points found, logarithmic estimate (delta target):
  1e+01  6  5.68
  1e+02  10  9.23
  1e+03  13  12.78
  1e+04  17  16.32
  1e+05  20  19.87
all-electron error with valence window kept:
  N = 5: +8.353e-02 Ha
  N = 10: +5.206e-02 Ha
  N = 20: +3.981e-02 Ha
  N = 40: +2.329e-02 Ha
  N = 80: +3.826e-03 Ha
  N = 160: -4.529e-03 Ha
  N = 320: -3.216e-03 Ha
  N = 640: -1.826e-03 Ha
  N = 1280: -5.105e-04 Ha
  N = 2560: -5.133e-05 Ha
  N = 5120: -7.579e-06 Ha
all-electron error with full window:
  N = 6: -2.821e-02 Ha
  N = 10: +1.456e-03 Ha
  N = 14: -1.104e-04 Ha
  N = 18: +8.840e-06 Ha
  N = 22: +3.274e-08 Ha
  N = 26: +3.930e-08 Ha
energy target: 1e-04 Ha
points for it, valence window (scan in 9 percent steps): 2153
points for it, full window: 15
all assertions hold
```
